\section*{Spin asymmetry in Compton scattering of circularly polarized light on polarized electrons, part 1}

(Sections cited here and not found follow in the second part.)

Let an electron sit at rest and let a circularly polarized photon of energy $\omega$ arrive along the $z$ axis and be thrown straight back. Every momentum then lies on one line, so no orbital angular momentum about that line can appear, and the spins alone must carry the conserved $J_z$. Let the photon have spin projection $+1$ on $z$. If the electron spin points along $+z$, then $J_z=3/2$, and the only final state with that value has photon projection $+1$ and electron projection $+1/2$. If the electron spin points along $-z$, then $J_z=1/2$, and the final state has photon projection $+1$ and electron projection $-1/2$, because a photon projection $-1$ would demand $+3/2$ of the electron. In both cases each particle keeps its spin projection. The photon has reversed its direction, so its helicity has flipped.

At lowest order the scattering passes through one virtual electron. Either the incoming photon is absorbed first (the $s$-channel diagram) or the outgoing photon is emitted first (the $u$-channel diagram). The virtual electron also moves along $z$, and a Dirac field with momentum along $z$ has only the projections $\pm1/2$. For parallel spins, absorbing first would need $1/2+1=3/2$ and is forbidden, while emitting first needs $1/2-1=-1/2$ and is allowed. For antiparallel spins, absorbing first needs $-1/2+1=1/2$ and is allowed, while emitting first would need $-1/2-1=-3/2$ and is forbidden. Each spin state thus uses a single diagram, and the two diagrams have different propagator denominators. The sizes of the two amplitudes follow from the kinematics and a short calculation with spinors.

Units are $\hbar=c=1$, the metric is $(+,-,-,-)$, charges are Heaviside--Lorentz, so that the classical electron radius is $r_0=e^2/(4\pi m)$. The four-momenta are $p,k$ before and $p',k'$ after the collision. In the rest frame of the initial electron the photon energies are $\omega$ and $\omega'$, and the recoil electron has energy $E'=m+\omega-\omega'$ and momentum $\mathbf q=\mathbf k-\mathbf k'$. For backscattering $|\mathbf q|=\omega+\omega'$, so that $E'+|\mathbf q|=m+2\omega$ and $E'-|\mathbf q|=m-2\omega'$. The product of these two is $E'^2-\mathbf q^2=m^2$. With the Mandelstam variable $s=(p+k)^2=m^2+2m\omega$, define
\begin{equation}
a=\frac{m^2}{s}=\frac{1}{1+2\omega/m}.
\label{adef}
\end{equation}
Then
\begin{equation}
E'+|\mathbf q|=\frac{m}{a},\qquad E'-|\mathbf q|=ma,\qquad
\omega'=\frac{m(1-a)}{2}=\frac{m}{2}\,\frac{2\omega/m}{1+2\omega/m}=a\,\omega .
\label{backkin}
\end{equation}

Write $\hat b=\gamma^\mu b_\mu$ for any four-vector $b$. The Feynman rules give each diagram two equal vertices and one propagator $i(\hat\ell+m)/(\ell^2-m^2)$, with $\ell=p+k$ or $\ell=p-k'$. The two diagrams differ by the exchange of two bosons and add with the same sign. Since $(p+k)^2-m^2=2p\cdot k$ and $(p-k')^2-m^2=-2p\cdot k'$, the amplitude is, up to an overall phase that no rate depends on,
\begin{equation}
M=e^2\,\bar u'\left[\frac{\hat\eta\,(\hat p+\hat k+m)\,\hat\epsilon}{2p\cdot k}
-\frac{\hat\epsilon\,(\hat p-\hat k'+m)\,\hat\eta}{2p\cdot k'}\right]u ,
\label{feyn}
\end{equation}
where $\epsilon$ is the polarization vector of the absorbed photon, $\eta=\epsilon'^{*}$ is the complex conjugate of that of the emitted photon, and spinors are normalized to $\bar uu=2m$. In the rest frame both polarization vectors are taken purely spatial and transverse, so $p\cdot\epsilon=p\cdot\eta=0$. The anticommutation rule $\hat p\,\hat\epsilon=2p\cdot\epsilon-\hat\epsilon\,\hat p$ and the Dirac equation $(\hat p-m)u=0$ give $(\hat p+m)\hat\epsilon u=2p\cdot\epsilon\,u-\hat\epsilon(\hat p-m)u=0$, and the same holds for $\eta$. Only $\hat k$ and $-\hat k'$ survive in the numerators. With $k=\omega(1,\mathbf n)$, $k'=\omega'(1,\mathbf n')$, $p\cdot k=m\omega$ and $p\cdot k'=m\omega'$, the photon energies cancel and the two minus signs of the second term combine to a plus:
\begin{equation}
M=\frac{e^2}{2m}\,\bar u'\left[\hat\eta\,\hat n\,\hat\epsilon+\hat\epsilon\,\hat n'\,\hat\eta\right]u .
\label{rest}
\end{equation}
This holds for any scattering angle.

In the Dirac representation, with the shorthand $[\mathbf b]=\boldsymbol\sigma\cdot\mathbf b$ for the Pauli matrices,
\begin{equation}
\hat\epsilon=\begin{pmatrix}0&-[\boldsymbol\epsilon]\\ [\boldsymbol\epsilon]&0\end{pmatrix},\quad
\hat n=\begin{pmatrix}1&-[\mathbf n]\\ [\mathbf n]&-1\end{pmatrix},\quad
u=\sqrt{2m}\begin{pmatrix}\chi\\0\end{pmatrix},\quad
\bar u'=\sqrt D\left(\chi'^\dagger,\;-\chi'^\dagger\frac{[\mathbf q]}{D}\right),
\end{equation}
where $D=E'+m$ and $\chi,\chi'$ are normalized two-component spinors. The three matrices of the first term act in turn on the column $(\chi,0)$:
\begin{equation}
\begin{pmatrix}\chi\\0\end{pmatrix}\xrightarrow{\hat\epsilon}
\begin{pmatrix}0\\ [\boldsymbol\epsilon]\chi\end{pmatrix}\xrightarrow{\hat n}
\begin{pmatrix}-[\mathbf n][\boldsymbol\epsilon]\chi\\ -[\boldsymbol\epsilon]\chi\end{pmatrix}\xrightarrow{\hat\eta}
\begin{pmatrix}[\boldsymbol\eta][\boldsymbol\epsilon]\chi\\ -[\boldsymbol\eta][\mathbf n][\boldsymbol\epsilon]\chi\end{pmatrix}.
\end{equation}
Multiplying by $\bar u'$ turns the lower minus sign into a plus. The second term follows by exchanging $\boldsymbol\epsilon$ with $\boldsymbol\eta$ and replacing $\mathbf n$ by $\mathbf n'$. The prefactor is $(e^2/2m)\sqrt{2mD}=e^2\sqrt{D/2m}$. Hence
\begin{align}
M&=e^2\sqrt{\frac{D}{2m}}\;\chi'^\dagger\,(T_s+T_u)\,\chi,\label{pauli}\\
T_s&=[\boldsymbol\eta][\boldsymbol\epsilon]+\frac{[\mathbf q]}{D}[\boldsymbol\eta][\mathbf n][\boldsymbol\epsilon],\qquad
T_u=[\boldsymbol\epsilon][\boldsymbol\eta]+\frac{[\mathbf q]}{D}[\boldsymbol\epsilon][\mathbf n'][\boldsymbol\eta].\label{TsTu}
\end{align}

The sign of the asymmetry depends on which polarization vector belongs to which spin. The spin operator of a vector field acts as $S_z\boldsymbol\epsilon=i\,\mathbf e_z\times\boldsymbol\epsilon$. For $\boldsymbol\epsilon=(1,i\lambda,0)/\sqrt2$ with $\lambda=\pm1$ one has $\mathbf e_z\times\boldsymbol\epsilon=(-i\lambda,1,0)/\sqrt2=-i\lambda\,\boldsymbol\epsilon$, so $S_z\boldsymbol\epsilon=\lambda\boldsymbol\epsilon$: the photon has spin projection, and helicity, $\lambda$. The electron spin projection on $z$ is $\zeta/2$, with $\sigma_z\chi=\zeta\chi$.

For backscattering with $\lambda=+1$, take $\boldsymbol\epsilon'=-\boldsymbol\epsilon$, a vector with spin projection $+1$ whose sign is chosen to match the general-angle convention below. Let $\sigma_\pm=(\sigma_x\pm i\sigma_y)/2$. Then $[\boldsymbol\epsilon]=\sqrt2\,\sigma_+$ and $[\boldsymbol\eta]=-\sqrt2\,\sigma_-$, while $[\mathbf n]=\sigma_z$, $[\mathbf n']=-\sigma_z$ and $[\mathbf q]=|\mathbf q|\sigma_z$. The products $\sigma_-\sigma_+=\Pi_\downarrow$ and $\sigma_+\sigma_-=\Pi_\uparrow$ are the projectors on spin down and spin up, and $\sigma_z\sigma_\pm=\pm\sigma_\pm$. Therefore $[\boldsymbol\eta][\mathbf n][\boldsymbol\epsilon]=-2\sigma_-\sigma_z\sigma_+=-2\Pi_\downarrow$ and $[\boldsymbol\epsilon][\mathbf n'][\boldsymbol\eta]=+2\sigma_+\sigma_z\sigma_-=-2\Pi_\uparrow$, and
\begin{equation}
T_s=-2\left(1-\frac{|\mathbf q|}{D}\right)\Pi_\downarrow,\qquad
T_u=-2\left(1+\frac{|\mathbf q|}{D}\right)\Pi_\uparrow .
\end{equation}
The projectors repeat the angular-momentum argument: the $s$ channel acts only on the antiparallel state and the $u$ channel only on the parallel state. The other final polarization, $\boldsymbol\epsilon'\propto\boldsymbol\epsilon^*$, has $[\boldsymbol\eta]\propto\sigma_+$, and every term vanishes because $\sigma_+^2=0$. To square, use $\mathbf q^2=E'^2-m^2=(E'-m)D$, which gives $(D\pm|\mathbf q|)^2=D\,(D+E'-m\pm2|\mathbf q|)=2D\,(E'\pm|\mathbf q|)$. Then $|M|^2=e^4(D/2m)\cdot4(D\pm|\mathbf q|)^2/D^2=4e^4(E'\pm|\mathbf q|)/m$, and with \eqref{backkin}
\begin{equation}
|M_\parallel|^2=\frac{4e^4}{a},\qquad |M_\nparallel|^2=4e^4a .
\label{edgeM}
\end{equation}
Multiplying each by the square of its propagator denominator gives $(4e^4/a)(2m\omega a)^2$ and $4e^4a\,(2m\omega)^2$, both equal to $16e^4m^2\omega^2a$. The numerators of \eqref{feyn} thus have equal modulus, and the ratio $|M_\nparallel/M_\parallel|=a$ is the ratio $\omega'/\omega$ of the denominators. The parallel state scatters more strongly because its virtual electron lies nearer the mass shell. Flux and phase space do not depend on spin, so the asymmetry for backscattering is
\begin{equation}
A_{\rm edge}=\frac{\sigma_\parallel-\sigma_\nparallel}{\sigma_\parallel+\sigma_\nparallel}
=\frac{1/a-a}{1/a+a}=\frac{1-a^2}{1+a^2}=\frac{|\mathbf q|}{E'} .
\label{edge}
\end{equation}
The last form says that this asymmetry equals the speed of the recoil electron in the frame where it was at rest. It vanishes in the Thomson limit as $2\omega/m$, since $a\simeq1-2\omega/m$ there, and it tends to one when $\omega\gg m$.

The same collision is seen in the laboratory as laser light meeting a beam. Let the photon have energy $k$ and move along $+z$, and let the electron have energy $E$ and momentum $P=\sqrt{E^2-m^2}$ along $-z$; the collision is exactly head-on. In a scalar product the letters $p,k,k'$ keep their meaning as four-vectors, and standing alone $k$ and $k'$ are laboratory photon energies. The rest frame is reached by a boost along $z$. Such a boost commutes with rotations about $z$, so $\lambda$ and $\zeta$ are the same in both frames. The electron moves against the axis and has helicity sign $-\zeta$; parallel spins, $\lambda\zeta=+1$, mean opposite helicities and $|J_z|=3/2$. The final spins are summed. That sum is the same in every frame: for the electron it gives the covariant $\hat p'+m$, and for the photon a boost turns transverse polarization vectors into transverse ones plus a multiple of $k'$, which the Ward identity removes from $M$. The invariant $p\cdot k=k(E+P)=m\omega$ fixes
\begin{equation}
\frac1a=1+\frac{2k(E+P)}{m^2}.
\label{aexact}
\end{equation}
The form $1/a_0=1+4kE/m^2$ replaces $P$ by $E$. Since $(E-P)(E+P)=m^2$,
\begin{equation}
\frac1{a_0}-\frac1a=\frac{2k(E-P)}{m^2}=\frac{2k}{E+P},
\label{da}
\end{equation}
which is close to $k/E$ for $E\gg m$. Equation \eqref{edge} is exact at tree level with $a=m^2/s$, while with $a_0$ in place of $a$ it is an approximation whose error vanishes in the ultrarelativistic limit $E\gg m$. With $x=1/a$ the edge value is $(x^2-1)/(x^2+1)$, whose derivative is $4x/(x^2+1)^2$. Writing \eqref{da} as $(x-1)(E-P)/(E+P)$, the first-order error relative to $A_{\rm edge}$ is
\begin{equation}
\frac{\delta A}{A_{\rm edge}}=\frac{4x}{(x^2+1)(x+1)}\;\frac{E-P}{E+P}.
\label{relerr}
\end{equation}
The first factor is at most one, because $x^2+1\ge2x$ and $x+1\ge2$, and the second is $1/(4\gamma^2)$ for $\gamma=E/m\gg1$.

For a general angle $\theta$ between $\mathbf n$ and $\mathbf n'$ in the rest frame, put $c=\cos\theta$ and $s_\theta=\sin\theta$. The mass-shell condition $(p+k-k')^2=m^2$ reads
\begin{equation}
p\cdot k-p\cdot k'-k\cdot k'=0,\qquad\text{that is}\qquad
1-c=m\left(\frac1{\omega'}-\frac1\omega\right)=\frac{m(\omega-\omega')}{\omega\omega'} .
\label{compton}
\end{equation}
The initial state is an eigenstate of $J_z$, so the spin-summed rate does not depend on the azimuth, and the scattering plane may be taken as the $xz$ plane: $\mathbf n=(0,0,1)$, $\mathbf n'=(s_\theta,0,c)$, $\mathbf q=(-\omega's_\theta,\,0,\,\omega-\omega'c)$. The triad $(c,0,-s_\theta)$, $(0,1,0)$, $\mathbf n'$ is right-handed, so the final photon of helicity $\lambda'$ has $\boldsymbol\epsilon'=(c,i\lambda',-s_\theta)/\sqrt2$ with $\mathbf n'\times\boldsymbol\epsilon'=-i\lambda'\boldsymbol\epsilon'$. Complex conjugation gives $\boldsymbol\eta=(c,-i\lambda',-s_\theta)/\sqrt2$ and $\mathbf n'\times\boldsymbol\eta=+i\lambda'\boldsymbol\eta$. The scalar products needed are
\begin{equation}
\kappa\equiv\boldsymbol\epsilon\cdot\boldsymbol\eta=\frac{c+\lambda\lambda'}{2},\qquad
\boldsymbol\eta\cdot\mathbf n=-\frac{s_\theta}{\sqrt2},\qquad
\boldsymbol\epsilon\cdot\mathbf n'=\frac{s_\theta}{\sqrt2},\qquad
\boldsymbol\epsilon\cdot\mathbf n=\boldsymbol\eta\cdot\mathbf n'=0 .
\end{equation}
The rule $[\mathbf a][\mathbf b]=\mathbf a\cdot\mathbf b+i[\mathbf a\times\mathbf b]$ is bilinear and holds for complex vectors. It gives $[\boldsymbol\eta][\boldsymbol\epsilon]+[\boldsymbol\epsilon][\boldsymbol\eta]=2\kappa$. Applied twice, together with $(\mathbf a\times\mathbf b)\times\mathbf d=\mathbf b(\mathbf a\cdot\mathbf d)-\mathbf a(\mathbf b\cdot\mathbf d)$, it gives
\begin{equation}
[\mathbf a][\mathbf b][\mathbf d]=(\mathbf a\cdot\mathbf b)[\mathbf d]-(\mathbf a\cdot\mathbf d)[\mathbf b]+(\mathbf b\cdot\mathbf d)[\mathbf a]+i\,\mathbf a\cdot(\mathbf b\times\mathbf d).
\end{equation}
The two triple products in \eqref{TsTu} are then
\begin{align}
[\boldsymbol\eta][\mathbf n][\boldsymbol\epsilon]&=(\boldsymbol\eta\cdot\mathbf n)[\boldsymbol\epsilon]-\kappa[\mathbf n]+i(-i\lambda)\kappa,\\
[\boldsymbol\epsilon][\mathbf n'][\boldsymbol\eta]&=(\boldsymbol\epsilon\cdot\mathbf n')[\boldsymbol\eta]-\kappa[\mathbf n']+i(i\lambda')\kappa .
\end{align}
Their sum is $[\mathbf V]+(\lambda-\lambda')\kappa$, with
\begin{equation}
\mathbf V=\frac{s_\theta}{\sqrt2}(\boldsymbol\eta-\boldsymbol\epsilon)-\kappa(\mathbf n+\mathbf n')
=\frac{s_\theta}{2}\bigl(c-1,\,-i(\lambda+\lambda'),\,-s_\theta\bigr)-\kappa\,(s_\theta,\,0,\,1+c),
\end{equation}
so that $T=T_s+T_u=2\kappa+[\mathbf q]\{[\mathbf V]+(\lambda-\lambda')\kappa\}/D$.

When the helicity flips, $\lambda'=-\lambda$ and $\kappa=-(1-c)/2$. The $x$ component of $\mathbf V$ is $(s_\theta/2)(c-1)+(s_\theta/2)(1-c)=0$, the $y$ component is zero, and the $z$ component is $-s_\theta^2/2+(1-c)(1+c)/2=0$. The vector vanishes, and $(\lambda-\lambda')\kappa=-\lambda(1-c)$. When the helicity is kept, $\lambda'=\lambda$ and $\kappa=(1+c)/2$. The scalar term vanishes; the $x$ component is $(s_\theta/2)(c-1-1-c)=-s_\theta$, the $y$ component is $-i\lambda s_\theta$, and the $z$ component is $-\tfrac12(1+c)\{(1-c)+(1+c)\}=-(1+c)$. Thus
\begin{align}
T_{\rm flip}&=-(1-c)\left(1+\lambda\frac{[\mathbf q]}{D}\right),\label{Tflip}\\
T_{\rm keep}&=(1+c)-\frac{[\mathbf q][\mathbf v]}{D},\qquad \mathbf v=(s_\theta,\;i\lambda s_\theta,\;1+c).\label{Tkeep}
\end{align}
At $c=-1$ the second vanishes and the first reproduces the backscattering result. For $\omega\ll m$ the terms in $\mathbf q/D$ drop out and the amplitudes become the spin-blind Thomson values $-(1-c)$ and $1+c$. All dependence on the electron spin enters through the recoil, at relative order $\omega/m$.

We now have the backscattering asymmetry, $(1-a^2)/(1+a^2)$, and the amplitudes at every angle for flipped and kept photon helicity. It remains to square these amplitudes, obtain the cross section and the asymmetry across the laboratory spectrum, and work through a numerical example.
